# Surface strain above periodic and isolated buried misfit inclusions: a numerical check

```python
# Result under test: a sheet of misfitting inclusions at depth d below the free
# surface of an isotropic half-space gives the in-plane surface dilatation
#     e_q = 2 (1 + nu) * eps0 * V * n_q * q * exp(-q d),
# whereas one isolated inclusion gives 2 (1 + nu) eps0 V / (pi d^3) above itself.
# nu: Poisson ratio; eps0: misfit strain; V: inclusion volume; n_q: Fourier
# amplitude of the areal density; q: wave number. Lengths in nm, moduli in GPa.
# z points into the solid. The reference solution is a finite-element
# minimisation of the elastic energy, valid for any cubic stiffness.
import numpy as np
from scipy.linalg import solve_banded
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.constants import k as k_boltzmann, e as e_charge


def stiffness(c11, c12, c44):
    c = np.zeros((6, 6))
    c[:3, :3] = c12
    c[np.arange(3), np.arange(3)] = c11
    c[np.arange(3, 6), np.arange(3, 6)] = c44
    return c


def displacement(qx, qy, depth, c, step=0.1, thick=0.4):
    """Nodal displacements for unit eigenstrain * thickness in a thin layer."""
    q = np.hypot(qx, qy)
    n_el = int(round((depth + 10.0 / q) / step))
    b0 = 1j * np.array([[qx, 0, 0], [0, qy, 0], [0, 0, 0],
                        [0, 0, qy], [0, 0, qx], [qy, qx, 0]])
    bz = np.zeros((6, 3))
    bz[2, 2] = bz[3, 1] = bz[4, 0] = 1.0
    mass = step / 6 * np.array([[2, 1], [1, 2]])
    mixed = 0.5 * np.array([[-1, 1], [-1, 1]])
    slope = np.array([[1, -1], [-1, 1]]) / step
    a0z = b0.conj().T @ c @ bz
    ke = (np.kron(mass, b0.conj().T @ c @ b0) + np.kron(mixed, a0z)
          + np.kron(mixed.T, a0z.conj().T) + np.kron(slope, bz.T @ c @ bz))
    band = np.zeros((11, 3 * (n_el + 1)), complex)
    for i in range(6):
        for j in range(6):
            band[5 + i - j, j:j + 3 * n_el:3] += ke[i, j]
    eigenstress = c @ np.array([1, 1, 1, 0, 0, 0]) / thick
    load = np.zeros((n_el + 1, 3), complex)
    first = int(round((depth - thick / 2) / step))
    last = int(round((depth + thick / 2) / step))
    for el in range(first, last):
        load[el] += step / 2 * b0.conj().T @ eigenstress - bz.T @ eigenstress
        load[el + 1] += step / 2 * b0.conj().T @ eigenstress + bz.T @ eigenstress
    # the deepest node is clamped
    u = solve_banded((5, 5), band[:, :-3], load[:-1].ravel())
    return u.reshape(-1, 3)


def response(qx, qy, depth, c, step=0.1, thick=0.4):
    u = displacement(qx, qy, depth, c, step, thick)
    return (1j * (qx * u[0, 0] + qy * u[0, 1])).real


# ---------------- rough typical inputs: InAs islands in GaAs(001)
C11, C12, C44 = 120.0, 54.0, 60.0
K_ISLAND = 58.0
M_FILM = 80.0
PAIR_VOLUME = 0.056
MISFIT = 0.07
PERIOD, WIDTH, HEIGHT, DEPTH = 60.0, 14.0, 4.0, 15.0
T_GROWTH, T_ROOM = 770.0, 300.0
EXPANSION_DIFF = 1e-6

bulk = (C11 + 2 * C12) / 3
shear = (C11 - C12 + 3 * C44) / 5
nu = (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))
c_iso = stiffness(bulk + 4 * shear / 3, bulk - 2 * shear / 3, shear)
c_cub = stiffness(C11, C12, C44)
volume = WIDTH**2 * HEIGHT
strength = MISFIT * volume
q1 = 2 * np.pi / PERIOD


def sheet_law(q, d):
    return 2 * (1 + nu) * q * np.exp(-q * d)


def isolated(r, d):
    return (1 + nu) / np.pi * (2 * d**2 - r**2) / (r**2 + d**2)**2.5


# ---------------- sheet law against finite elements
worst = 0.0
for q, d in [(0.05, 10), (0.1, 15), (0.1, 40), (0.2, 20), (0.25, 30)]:
    worst = max(worst, abs(response(q, 0, d, c_iso) / sheet_law(q, d) - 1))
assert worst < 2e-3
tilted = response(0.06, 0.08, 20, c_iso)
assert abs(tilted / sheet_law(0.1, 20) - 1) < 2e-3

# normal strain at the free surface, hence the full trace
u = displacement(0.1, 0, 20, c_iso)
e_plane = (0.1j * u[0, 0]).real
e_zz = ((-3 * u[0, 2] + 4 * u[1, 2] - u[2, 2]) / 0.2).real
trace_factor = (1 - 2 * nu) / (1 - nu)
assert abs((e_plane + e_zz) / e_plane - trace_factor) < 5e-3
# surface bulges outward by the same amplitude as the lateral displacement
assert abs(-u[0, 2].real * 0.1 / e_plane - 1) < 2e-3

# same distance from the sheet but far from any surface
u = displacement(0.2, 0, 80, c_iso)
inner = (0.2j * u[600, 0]).real
inner_trace = inner + ((u[601, 2] - u[599, 2]) / 0.2).real
surface_gain = response(0.2, 0, 20, c_iso) / inner
assert abs(surface_gain / (4 * (1 - nu)) - 1) < 3e-3
assert abs(inner_trace / inner) < 3e-3

# most visible wave number at fixed depth
best = []
for power in (0, 2):
    best.append(minimize_scalar(
        lambda q: -1e3 * q**power * response(q, 0, 20, c_iso),
        bounds=(0.02, 0.4), method="bounded", options={"xatol": 1e-5}).x * 20)
assert abs(best[0] - 1) < 0.01 and abs(best[1] - 3) < 0.03

# ---------------- isolated inclusion as a superposition of all wave numbers
angles = (np.arange(200) + 0.5) * np.pi / 200
for r in (0.0, 10.0, 35.0):
    from_q = quad(lambda q: q * sheet_law(q, DEPTH) / (2 * np.pi)
                  * np.mean(np.cos(q * r * np.cos(angles))),
                  0, 3.0, limit=300)[0]
    assert abs(from_q - isolated(r, DEPTH)) < 1e-6 * isolated(0, DEPTH)


# ---------------- square array
def array_field(x, y, d, finite=False, order=40):
    m = np.arange(-order, order + 1)
    gx, gy = np.meshgrid(q1 * m, q1 * m)
    g = np.hypot(gx, gy)
    amp = sheet_law(g, d) / PERIOD**2
    if finite:
        half = g * HEIGHT / 2
        safe = np.where(half > 0, half, 1.0)
        amp = amp * np.where(half > 0, np.sinh(safe) / safe, 1.0)
        amp = amp * np.sinc(gx * WIDTH / (2 * np.pi))
        amp = amp * np.sinc(gy * WIDTH / (2 * np.pi))
    return np.sum(amp * np.cos(gx * x + gy * y))


def edge_term(radius, d):
    return 2 * (1 + nu) / PERIOD**2 * radius**2 / (radius**2 + d**2)**1.5


patch = 300.5 * PERIOD
idx = np.arange(-301, 302) * PERIOD
r2 = idx[:, None]**2 + idx[None, :]**2
radii = np.sqrt(r2[r2 <= patch**2])
for d in (DEPTH, 1.5 * PERIOD):
    direct = np.sum(isolated(radii, d))
    excess = direct - array_field(0, 0, d)
    assert abs(excess / edge_term(patch, d) - 1) < 0.01

near_ratio = array_field(0, 0, 0.1 * PERIOD) / isolated(0, 0.1 * PERIOD)
assert abs(near_ratio - 1) < 0.01
far = 2 * PERIOD
far_ratio = array_field(0, 0, far) / (4 * sheet_law(q1, far) / PERIOD**2)
assert abs(far_ratio - 1) < 0.02

# finite island: average of point-source fields over the island volume
node, weight = np.polynomial.legendre.leggauss(8)
averaged = 0.0
for xn, wx in zip(node, weight):
    for yn, wy in zip(node, weight):
        for zn, wz in zip(node, weight):
            averaged += wx * wy * wz / 8 * array_field(
                xn * WIDTH / 2, yn * WIDTH / 2, DEPTH + zn * HEIGHT / 2, order=12)
assert abs(averaged / array_field(0, 0, DEPTH, finite=True) - 1) < 1e-4

# ---------------- cubic crystal, array sides along <100>
# cubic harmonics decay more slowly than exp(-q d) and partly cancel,
# so the sum is carried to a high order
ORDER, LOW_ORDER = 14, 10


def array_contrast(d, c, order=ORDER, step=0.1):
    """Site minus hollow, per unit inclusion strength."""
    total = 0.0
    for m in range(1, order + 1):
        for n in range(m + 1):
            if (m + n) % 2:
                copies = 4 if n in (0, m) else 8
                total += 2 * copies * response(q1 * m, q1 * n, d, c, step)
    return total / PERIOD**2


def iso_contrast(d, finite=False):
    half = PERIOD / 2
    return array_field(0, 0, d, finite) - array_field(half, half, d, finite)


assert abs(array_contrast(DEPTH, c_iso) / iso_contrast(DEPTH) - 1) < 3e-3
scaled = response(0.1, 0, 10, c_cub) / response(0.05, 0, 20, c_cub)
assert abs(scaled - 2) < 5e-3

cubic = {}
for name, c_long, ux, uy in [("<100>", C11, 1.0, 0.0),
                             ("<110>", (C11 + C12) / 2 + C44, 0.5**0.5, 0.5**0.5)]:
    squares = np.roots([C11 * C44, (C12 + C44)**2 - C44**2 - C11 * c_long,
                        c_long * C44])
    root = np.sqrt(squares[np.argmax(squares.imag)] + 0j)
    assert root.imag > 0.1

    def basis(d):
        phase = root.imag * q1 * d
        return np.exp(-root.real * q1 * d) * np.array([np.cos(phase), np.sin(phase)])

    def cubic_fem(d):
        return response(q1 * ux, q1 * uy, d, c_cub)

    coef = np.linalg.solve([basis(10), basis(20)], [cubic_fem(10), cubic_fem(20)])
    for d in (30, 50):
        size = np.linalg.norm(basis(d)) * np.linalg.norm(coef)
        assert abs(coef @ basis(d) - cubic_fem(d)) < 5e-3 * size
    angle = (np.arctan2(coef[1], coef[0]) + np.pi / 2) % np.pi
    zero = angle / root.imag / q1
    below, above = [round((zero + s) / 0.2) * 0.2 for s in (-2, 2)]
    assert cubic_fem(below) * cubic_fem(above) < 0
    cubic[name] = (root, zero, cubic_fem(DEPTH) / sheet_law(q1, DEPTH))

cub_main = array_contrast(DEPTH, c_cub)
mesh_shift = array_contrast(DEPTH, c_cub, step=0.2) / cub_main - 1
cut_shift = array_contrast(DEPTH, c_cub, order=LOW_ORDER) / cub_main - 1
assert abs(mesh_shift) < 0.01 and abs(cut_shift) < 0.01


# ---------------- strained film on top: linear change of its energy density
def film_energy(e1, e2):
    ezz = -C12 * (e1 + e2) / C11
    strain = np.array([e1, e2, ezz, 0, 0, 0])
    return 0.5 * strain @ c_cub @ strain


m001 = C11 + C12 - 2 * C12**2 / C11
d1, d2 = 3e-6, 1e-6
change = (film_energy(-MISFIT + d1, -MISFIT + d2)
          - film_energy(-MISFIT - d1, -MISFIT - d2)) / 2
assert abs(change / (-m001 * MISFIT * (d1 + d2)) - 1) < 1e-6
ev_per_strain = M_FILM * MISFIT * PAIR_VOLUME * 1e-18 / e_charge


# ---------------- softer spherical island: interface strain by force balance
def sphere_strain(k_in):
    # unknowns: interface strain, interface radial stress
    return np.linalg.solve([[3 * k_in, -1.0], [4 * shear, 1.0]],
                           [3 * k_in * MISFIT, 0.0])[0]


assert abs(sphere_strain(bulk) / (MISFIT * (1 + nu) / (3 * (1 - nu))) - 1) < 1e-10
soft_change = sphere_strain(K_ISLAND) / sphere_strain(bulk) - 1
thermal_change = EXPANSION_DIFF * (T_GROWTH - T_ROOM) / MISFIT

deep = 60.0
edge_radius = brentq(lambda s: edge_term(s, deep)
                     - 4 * sheet_law(q1, deep) / PERIOD**2, 2 * deep, 1e6)

# ---------------- output
pc = 100 * strength
print(f"rough C11, C12, C44 of GaAs: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"averaged bulk and shear modulus: {bulk:.1f}, {shear:.1f} GPa")
print(f"averaged Poisson ratio: {nu:.4f}")
print(f"misfit strain (rough): {MISFIT:.2f}")
print(f"island width, height: {WIDTH:.0f}, {HEIGHT:.0f} nm")
print(f"island volume V: {volume:.0f} nm^3; eps0*V: {strength:.2f} nm^3")
print(f"array period: {PERIOD:.0f} nm; depth: {DEPTH:.0f} nm")
print(f"areal density: {1e14 / PERIOD**2:.3e} cm^-2")
print(f"first wave number q1: {q1:.5f} nm^-1; q1*d: {q1 * DEPTH:.4f}")
print(f"exp(-q1*d): {np.exp(-q1 * DEPTH):.4f}")
print(f"one first harmonic e_q: {pc * sheet_law(q1, DEPTH) / PERIOD**2:.4f} %")
print(f"largest FEM deviation from sheet law: {100 * worst:.4f} %")
print(f"surface gain, FEM: {surface_gain:.4f}; 4(1-nu): {4 * (1 - nu):.4f}")
print(f"full trace / in-plane dilatation: {trace_factor:.4f}")
print(f"FEM best q*d, fixed areal amplitude: {best[0]:.3f}")
print(f"FEM best q*d, fixed inclusion volume: {best[1]:.3f}")
print(f"array/isolated above site at d = 0.1 period: {near_ratio:.4f}")
print(f"array/first shell above site at d = 2 periods: {far_ratio:.4f}")
print("In-plane surface dilatation, point inclusions, isotropic unless marked cubic, in %:")
print("depth nm | isolated | array site | site-hollow | cubic site-hollow")
for d in (15.0, 30.0, 45.0, 60.0):
    print(f"{d:.0f} | {pc * isolated(0, d):.3e} | {pc * array_field(0, 0, d):.3e}"
          f" | {pc * iso_contrast(d):.3e} | {pc * array_contrast(d, c_cub):.3e}")
print(f"cubic contrast shift, mesh 0.1 to 0.2 nm: {100 * mesh_shift:.3f} %")
print(f"cubic contrast shift, cutoff {ORDER} to {LOW_ORDER}: {100 * cut_shift:.4f} %")
for name, (root, zero, ratio) in cubic.items():
    print(f"{name} decay root: {root.real:.3f} + {root.imag:.3f} i")
    print(f"{name} first sign change: depth {zero:.1f} nm, q*d {zero * q1:.3f}")
    print(f"{name} cubic/isotropic at q1 and 15 nm: {ratio:.3f}")
fin = iso_contrast(DEPTH, True)
print(f"site-hollow with finite islands, isotropic: {pc * fin:.3f} %")
print(f"change by finite island size, isotropic: {100 * (fin / iso_contrast(DEPTH) - 1):.1f} %")
print(f"rough island bulk modulus: {K_ISLAND:.0f} GPa")
print(f"change by softer island (sphere): {100 * soft_change:.1f} %")
print(f"rough expansion difference: {EXPANSION_DIFF:.0e} K^-1")
print(f"thermal misfit / misfit, {T_ROOM:.0f} to {T_GROWTH:.0f} K:"
      f" {100 * thermal_change:.2f} %")
print(f"isotropic patch radius, edge term = first shell at 60 nm: {edge_radius:.0f} nm")
print(f"rough film modulus: {M_FILM:.0f} GPa; pair volume: {PAIR_VOLUME:.3f} nm^3")
print(f"film energy drop per pair per unit dilatation: {ev_per_strain:.3f} eV")
print(f"film energy lower at site than hollow, point inclusions, isotropic: {ev_per_strain * strength * iso_contrast(DEPTH):.4f} eV")
print(f"film energy lower at site than hollow, point inclusions, cubic: {ev_per_strain * strength * cub_main:.4f} eV")
print(f"kT at {T_GROWTH:.0f} K: {k_boltzmann * T_GROWTH / e_charge:.4f} eV")
print("all good")
```

Running it gives:

```
rough C11, C12, C44 of GaAs: 120, 54, 60 GPa
averaged bulk and shear modulus: 76.0, 49.2 GPa
averaged Poisson ratio: 0.2338
misfit strain (rough): 0.07
island width, height: 14, 4 nm
island volume V: 784 nm^3; eps0*V: 54.88 nm^3
array period: 60 nm; depth: 15 nm
areal density: 2.778e+10 cm^-2
first wave number q1: 0.10472 nm^-1; q1*d: 1.5708
exp(-q1*d): 0.2079
one first harmonic e_q: 0.0819 %
largest FEM deviation from sheet law: 0.0167 %
surface gain, FEM: 3.0648; 4(1-nu): 3.0649
full trace / in-plane dilatation: 0.6949
FEM best q*d, fixed areal amplitude: 1.000
FEM best q*d, fixed inclusion volume: 3.000
array/isolated above site at d = 0.1 period: 0.9956
array/first shell above site at d = 2 periods: 1.0078
In-plane surface dilatation, point inclusions, isotropic unless marked cubic, in %:
depth nm | isolated | array site | site-hollow | cubic site-hollow
15 | 1.277e+00 | 1.200e+00 | 1.312e+00 | 7.468e-01
30 | 1.596e-01 | 1.082e-01 | 1.498e-01 | 6.368e-02
45 | 4.730e-02 | 1.745e-02 | 2.869e-02 | -3.406e-02
60 | 1.996e-02 | 3.267e-03 | 5.896e-03 | -1.896e-02
cubic contrast shift, mesh 0.1 to 0.2 nm: -0.045 %
cubic contrast shift, cutoff 14 to 10: 0.0122 %
<100> decay root: 0.821 + 0.571 i
<100> first sign change: depth 36.4 nm, q*d 3.815
<100> cubic/isotropic at q1 and 15 nm: 1.349
<110> decay root: 0.916 + 0.517 i
<110> first sign change: depth 42.4 nm, q*d 4.439
<110> cubic/isotropic at q1 and 15 nm: 1.150
site-hollow with finite islands, isotropic: 0.928 %
change by finite island size, isotropic: -29.3 %
rough island bulk modulus: 58 GPa
change by softer island (sphere): -12.6 %
rough expansion difference: 1e-06 K^-1
thermal misfit / misfit, 300 to 770 K: 0.67 %
isotropic patch radius, edge term = first shell at 60 nm: 1274 nm
rough film modulus: 80 GPa; pair volume: 0.056 nm^3
film energy drop per pair per unit dilatation: 1.957 eV
film energy lower at site than hollow, point inclusions, isotropic: 0.0257 eV
film energy lower at site than hollow, point inclusions, cubic: 0.0146 eV
kT at 770 K: 0.0664 eV
all good
```
